# Why a thin germanium photodiode loses 1550 nm response when cooled: a numerical check

```python
# Result under test: at 1550 nm a thin unstrained Ge photodiode loses most of
# its response between 300 K and 77 K because the direct gap E0 moves well above
# the photon energy; only weak phonon-assisted (indirect) absorption remains.
# Symbols: delta = E0 - photon energy; w = width of the exponential edge tail;
# D = Gamma-L phonon coupling; mu = reduced mass; alpha = absorption coefficient.
# Internal units: eV and angstrom; masses in free-electron masses.
# Material parameters are rough typical values for Ge.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import airy

HBARC = sc.hbar * sc.c / sc.e * 1e10
HB2M = sc.hbar**2 / sc.m_e / sc.e * 1e20
FINE = sc.alpha
KB = sc.k / sc.e
RYD = sc.m_e * sc.c**2 * FINE**2 / 2 / sc.e

wavelength_nm = 1550.0
photon = 2 * np.pi * HBARC / (wavelength_nm * 10)
thickness_um = 1.0
field_kvcm = 15.0
index, eps_static = 4.2, 16.2
kane_energy, spin_orbit = 26.0, 0.29
m_gamma, m_heavy, m_light = 0.038, 0.33, 0.043
m_long, m_trans = 1.59, 0.0815
m_L_dos = (m_long * m_trans**2)**(1 / 3)
m_L_opt = 3 / (1 / m_long + 2 / m_trans)
phonon = 0.0276
coupling = 4.0            # eV/angstrom, equal to 4e8 eV/cm
density_gcm3 = 5.32
density = density_gcm3 * 1e3 * 1e-30 / sc.m_e
tail_width = 0.007
holes = (m_heavy, m_light)


def reduced(m1, m2):
    return m1 * m2 / (m1 + m2)


def direct_gap(T):
    return 0.89 - 5.82e-4 * T**2 / (T + 296)


def indirect_gap(T):
    return 0.742 - 4.8e-4 * T**2 / (T + 235)


def bose(T):
    return 1 / np.expm1(phonon / (KB * T))


def dos_coefficient(mass):
    """States per spin, volume and energy, divided by sqrt(energy)."""
    return (2 * mass / HB2M)**1.5 / (4 * np.pi**2)


def golden_alpha(energy, p2_over_m, pair_density, n):
    """Absorption coefficient in 1/angstrom."""
    return 4 * np.pi**2 * FINE * HB2M * p2_over_m * pair_density / (n * energy)


def ge_alpha_cm(pair_density):
    return 1e8 * golden_alpha(photon, kane_energy / 6, pair_density, index)


def tail_pairs(mu, delta, w):
    return (2 * dos_coefficient(mu) * np.sqrt(np.pi) / 4
            * np.sqrt(w) * np.exp(-delta / w))


def direct_tail(delta, w=tail_width):
    return ge_alpha_cm(sum(tail_pairs(reduced(m_gamma, mh), delta, w)
                           for mh in holes))


def virtual_integral(E, delta, r):
    a = delta / r
    return np.pi / r**2 * ((2 * a + E) / (2 * np.sqrt(a * (a + E))) - 1)


def indirect_parts(gap, delta, occupation, D=coupling, flat=False):
    """Phonon emission and phonon absorption parts, in 1/cm."""
    strength = HB2M * D**2 / (2 * density * phonon)
    parts = []
    for shift, factor in ((-phonon, occupation + 1), (phonon, occupation)):
        E = max(photon - gap + shift, 0.0)
        pairs = 0.0
        for mh in holes:
            r = mh / reduced(m_gamma, mh)
            integral = (np.pi * E**2 / (8 * delta**2) if flat
                        else virtual_integral(E, delta, r))
            pairs += (2 * dos_coefficient(mh) * 4 * dos_coefficient(m_L_dos)
                      * strength * factor * integral)
        parts.append(ge_alpha_cm(pairs))
    return np.array(parts)


def responsivity(alpha_cm, length_um):
    return -np.expm1(-alpha_cm * length_um * 1e-4) / photon


def sommerfeld(x, ry):
    z = 2 * np.pi * np.sqrt(ry / x)
    return z / -np.expm1(-z)


def airy_tail(eta):
    ai, aip, _, _ = airy(eta)
    return aip**2 - eta * ai**2


def field_alpha(field, delta):
    """Field-induced absorption without edge broadening, field in kV/cm."""
    pairs = 0.0
    for mh in holes:
        mu = reduced(m_gamma, mh)
        theta = (HB2M * (field * 1e-5)**2 / (2 * mu))**(1 / 3)
        pairs += (2 * dos_coefficient(mu) * np.sqrt(theta) * np.pi
                  * airy_tail(delta / theta))
    return ge_alpha_cm(pairs)


# Golden-rule prefactor against a dilute gas of classical damped oscillators.
E_osc, gamma_osc, n_osc = 0.8, 0.01, 1e-9


def classical_alpha(E):
    chi = (4 * np.pi * n_osc * FINE * HBARC * HB2M
           / (E_osc**2 - E**2 - 1j * gamma_osc * E))
    return 2 * E / HBARC * np.sqrt(1 + chi).imag


area = sum(quad(classical_alpha, lo, hi, limit=300, epsabs=1e-18)[0]
           for lo, hi in ((0, .7), (.7, .8), (.8, .9), (.9, 5), (5, 80)))
quantum_area = golden_alpha(E_osc, E_osc / 2, n_osc, 1.0)
assert abs(area / quantum_area - 1) < 2e-3

# Interband strength and Gamma electron mass must be mutually consistent.
kp_mass = 1 / (1 + kane_energy / 3 * (2 / direct_gap(0)
                                   + 1 / (direct_gap(0) + spin_orbit)))
assert abs(kp_mass / m_gamma - 1) < 0.12

T_hot, T_cold = 300.0, 77.0
d_hot, d_cold = [direct_gap(T) - photon for T in (T_hot, T_cold)]
g_hot, g_cold = indirect_gap(T_hot), indirect_gap(T_cold)
assert 0 < d_hot < tail_width and d_cold > 10 * tail_width
assert photon > g_cold + phonon


def k_grid(mass, energy_max, points):
    k_max = np.sqrt(2 * mass * energy_max / HB2M)
    step = k_max / points
    k2 = ((np.arange(points) + 0.5) * step)**2
    energy = HB2M / (2 * mass) * (k2[:, None, None] + k2[None, :, None]
                                  + k2[None, None, :])
    return energy, 2 * 8 * step**3 / (2 * np.pi)**3


# Direct tail: explicit sum over wavevectors against the closed form.
mu_heavy = reduced(m_gamma, m_heavy)
for delta in (d_hot, d_cold):
    energy, weight = k_grid(mu_heavy, 30 * tail_width, 50)
    k_sum = weight * np.sum(np.exp(-(energy + delta) / tail_width)
                            / (2 * tail_width))
    assert abs(k_sum / tail_pairs(mu_heavy, delta, tail_width) - 1) < 1e-3

# Indirect integral: explicit sum over hole wavevectors against closed form.
E_emit = photon - g_cold - phonon
for mh in holes:
    r = mh / reduced(m_gamma, mh)
    energy, weight = k_grid(mh, E_emit, 80)
    k_sum = weight * np.sum(np.sqrt(np.maximum(E_emit - energy, 0))
                            / (d_cold + r * energy)**2)
    closed = 2 * dos_coefficient(mh) * virtual_integral(E_emit, d_cold, r)
    assert abs(k_sum / closed - 1) < 1e-2
flat_quad = quad(lambda x: np.sqrt(x * (E_emit - x)), 0, E_emit)[0]
assert abs(flat_quad / (np.pi * E_emit**2 / 8) - 1) < 1e-6

# Virtual-state amplitude: exact three-level splitting against 2 g^2/delta.
g = 0.01 * d_cold
levels = np.linalg.eigvalsh([[0, g, 0], [g, d_cold, g], [0, g, 0]])
assert abs((levels[1] - levels[0]) / (2 * g**2 / d_cold) - 1) < 1e-3

# Mean phonon number from an explicit thermal sum.
for T in (T_hot, T_cold):
    number = np.arange(200)
    boltz = np.exp(-number * phonon / (KB * T))
    assert abs(np.sum(number * boltz) / np.sum(boltz) / bose(T) - 1) < 1e-8

# Coulomb enhancement from the radial Schroedinger equation.
eta = 1.0
start = 1e-6
orbit = solve_ivp(lambda x, u: [u[1], -(1 + 2 * eta / x) * u[0]],
                  (start, 400), [start - eta * start**2, 1 - 2 * eta * start],
                  method="DOP853", rtol=1e-9, atol=1e-11)
q = np.sqrt(1 + 2 * eta / 400)
amplitude2 = q * orbit.y[0, -1]**2 + orbit.y[1, -1]**2 / q
assert abs(1 / amplitude2 / sommerfeld(1.0, eta**2) - 1) < 2e-3

# Field formula: Airy integral and the zero-field square-root limit.
airy_quad = quad(lambda t: airy(t)[0]**2, 1, 15)[0]
assert abs(airy_quad / airy_tail(1.0) - 1) < 1e-6
free_edge = ge_alpha_cm(sum(2 * dos_coefficient(reduced(m_gamma, mh))
                            * np.sqrt(0.05) for mh in holes))
assert abs(field_alpha(1.0, -0.05) / free_edge - 1) < 1e-2

# Main result.
tail_hot, tail_cold = direct_tail(d_hot), direct_tail(d_cold)
emit_cold, absorb_cold = indirect_parts(g_cold, d_cold, bose(T_cold))
ind_cold = emit_cold + absorb_cold
alpha_cold = tail_cold + ind_cold
R_hot = responsivity(tail_hot, thickness_um)
R_cold = responsivity(alpha_cold, thickness_um)
thick_ratio = responsivity(tail_hot, 1e4) / responsivity(alpha_cold, 1e4)
assert R_hot / R_cold > 10
assert tail_cold < 0.1 * ind_cold
assert thick_ratio < 0.2 * R_hot / R_cold

# Separate the causes.
only_direct = tail_cold + indirect_parts(g_hot, d_cold, bose(T_hot)).sum()
both_gaps = tail_cold + indirect_parts(g_cold, d_cold, bose(T_hot)).sum()
gap_held = direct_tail(d_hot, 0.004)
assert tail_hot / only_direct > only_direct / alpha_cold
assert only_direct > both_gaps > alpha_cold
assert gap_held > 0.3 * tail_hot

# Sensitivity and neglected effects.
scan = [direct_tail(d_hot, w) / (direct_tail(d_cold, w)
        + indirect_parts(g_cold, d_cold, bose(T_cold), D).sum())
        for w in (0.004, 0.007, 0.010) for D in (2.0, 4.0, 6.0)]
assert min(scan) > 10
shifted_hot = direct_tail(d_hot + 0.005)
flat_cold = indirect_parts(g_cold, d_cold, bose(T_cold), flat=True).sum()
assert flat_cold > ind_cold and tail_hot / flat_cold > 10
bare_hot = indirect_parts(g_hot, d_hot, bose(T_hot)).sum()


def exciton_tail(delta, w):
    pairs = 0.0
    for mh in holes:
        mu = reduced(m_gamma, mh)
        ry = RYD * mu / eps_static**2
        free = quad(lambda y: np.sqrt(y) * sommerfeld(y, ry)
                    * np.exp(-(y + delta) / w) / (2 * w), 0, 40 * w,
                    limit=200)[0]
        n = np.arange(1, 200)
        bound = np.sum(4 * np.pi * ry**1.5 / n**3
                       * np.exp(-abs(ry / n**2 - delta) / w) / (2 * w))
        pairs += 2 * dos_coefficient(mu) * (free + bound)
    return ge_alpha_cm(pairs)


boost_direct = exciton_tail(d_hot, tail_width) / tail_hot
# The indirect factor uses a flat denominator. With the k-dependent denominator
# of ind_cold it would be about 2 to 3, so exciton_ratio comes out too low.
ry_L = RYD * reduced(m_L_opt, m_heavy) / eps_static**2
n = np.arange(1, 200)
boost_indirect = (quad(lambda x: np.sqrt(x * (E_emit - x))
                       * sommerfeld(x, ry_L), 0, E_emit, limit=200)[0]
                  + np.sum(4 * np.pi * ry_L**1.5 / n**3
                           * np.sqrt(E_emit + ry_L / n**2))
                  ) / (np.pi * E_emit**2 / 8)
exciton_ratio = (tail_hot * boost_direct
                 / (exciton_tail(d_cold, tail_width)
                    + ind_cold * boost_indirect))
assert exciton_ratio > 10
field_hot = field_alpha(field_kvcm, d_hot)
field_cold = field_alpha(field_kvcm, d_cold)
field_strong = field_alpha(100.0, d_cold)
assert field_cold < 0.1 * alpha_cold
velocity_cms, lifetime_ns = 6e6, 1.0
transit_ps = thickness_um * 1e-4 / velocity_cms * 1e12
assert transit_ps < 0.1 * lifetime_ns * 1e3

print(f"wavelength {wavelength_nm:.0f} nm; photon {photon:.4f} eV")
print(f"thickness {thickness_um:.1f} um; field {field_kvcm:.0f} kV/cm")
print(f"index {index}; static dielectric constant {eps_static}")
print(f"Kane energy {kane_energy:.1f} eV; spin-orbit {spin_orbit:.2f} eV")
print(f"masses/m: Gamma {m_gamma}, heavy {m_heavy}, light {m_light}")
print(f"L masses/m: long {m_long}, trans {m_trans}, DOS {m_L_dos:.3f}")
print(f"Gamma mass/m from Kane energy: {kp_mass:.4f}")
print(f"phonon {phonon*1e3:.1f} meV; D {coupling*1e8:.1e} eV/cm")
print(f"density {density_gcm3} g/cm3; tail width {tail_width*1e3:.1f} meV")
for T in (T_hot, T_cold):
    print(f"{T:.0f} K: direct gap {direct_gap(T):.4f} eV, "
          f"indirect gap {indirect_gap(T):.4f} eV")
    print(f"{T:.0f} K: delta {(direct_gap(T)-photon)*1e3:.1f} meV, "
          f"photon-indirect {(photon-indirect_gap(T))*1e3:.1f} meV")
    print(f"{T:.0f} K: mean phonon number {bose(T):.4f}")
print(f"energy left after phonon emission, 77 K: {E_emit*1e3:.1f} meV")
print(f"direct alpha, 300 K: {tail_hot:.1f} cm^-1")
for T in (250.0, 200.0):
    print(f"direct alpha, {T:.0f} K: "
          f"{direct_tail(direct_gap(T)-photon):.3g} cm^-1")
print(f"direct alpha, 77 K: {tail_cold:.2e} cm^-1")
print(f"indirect alpha, 77 K, phonon emitted: {emit_cold:.2f} cm^-1")
print(f"indirect alpha, 77 K, phonon absorbed: {absorb_cold:.3f} cm^-1")
print(f"total alpha, 77 K: {alpha_cold:.2f} cm^-1")
print(f"alpha*d: 300 K {tail_hot*thickness_um*1e-4:.2e}, "
      f"77 K {alpha_cold*thickness_um*1e-4:.2e}")
print(f"full-absorption responsivity: {1/photon:.3f} A/W")
print(f"responsivity, 300 K: {R_hot:.3e} A/W")
print(f"responsivity, 77 K: {R_cold:.3e} A/W")
print(f"response ratio 300 K/77 K, 1 um: {R_hot/R_cold:.1f}")
print(f"response ratio 300 K/77 K, 1 cm path: {thick_ratio:.3f}")
print(f"only direct gap moved: alpha {only_direct:.2f} cm^-1")
print(f"both gaps moved, phonons at 300 K: {both_gaps:.2f} cm^-1")
print(f"direct gap held, tail cut to 4 meV: {gap_held:.1f} cm^-1")
print("scan: w = 4, 7, 10 meV; D = 2, 4, 6 in 1e8 eV/cm")
print(f"alpha ratio over scan: {min(scan):.1f} to {max(scan):.1f}")
print(f"300 K direct alpha if gap 5 meV higher: {shifted_hot:.1f} cm^-1")
print(f"77 K flat-denominator indirect bound: {flat_cold:.1f} cm^-1")
print(f"300 K near-resonant second order: {bare_hot:.1f} cm^-1 (not added)")
print(f"exciton factor, direct 300 K: {boost_direct:.2f}")
print(f"exciton factor, indirect 77 K, flat denominator: {boost_indirect:.2f}")
print(f"alpha ratio with exciton factors (too low): {exciton_ratio:.1f}")
print(f"field-only direct alpha, 15 kV/cm, 300 K: {field_hot:.1f} cm^-1")
print(f"field-only direct alpha, 15 kV/cm, 77 K: {field_cold:.1e} cm^-1")
print(f"field-only direct alpha, 100 kV/cm, 77 K: {field_strong:.1f} cm^-1")
print(f"drift speed {velocity_cms:.1e} cm/s; lifetime {lifetime_ns:.1f} ns")
print(f"transit time: {transit_ps:.1f} ps")
print("done: every assertion held")
```

It prints:

```
wavelength 1550 nm; photon 0.7999 eV
thickness 1.0 um; field 15 kV/cm
index 4.2; static dielectric constant 16.2
Kane energy 26.0 eV; spin-orbit 0.29 eV
masses/m: Gamma 0.038, heavy 0.33, light 0.043
L masses/m: long 1.59, trans 0.0815, DOS 0.219
Gamma mass/m from Kane energy: 0.0359
phonon 27.6 meV; D 4.0e+08 eV/cm
density 5.32 g/cm3; tail width 7.0 meV
300 K: direct gap 0.8021 eV, indirect gap 0.6613 eV
300 K: delta 2.2 meV, photon-indirect 138.6 meV
300 K: mean phonon number 0.5240
77 K: direct gap 0.8807 eV, indirect gap 0.7329 eV
77 K: delta 80.9 meV, photon-indirect 67.0 meV
77 K: mean phonon number 0.0159
energy left after phonon emission, 77 K: 39.4 meV
direct alpha, 300 K: 477.0 cm^-1
direct alpha, 250 K: 22.9 cm^-1
direct alpha, 200 K: 1.37 cm^-1
direct alpha, 77 K: 6.31e-03 cm^-1
indirect alpha, 77 K, phonon emitted: 3.08 cm^-1
indirect alpha, 77 K, phonon absorbed: 0.113 cm^-1
total alpha, 77 K: 3.20 cm^-1
alpha*d: 300 K 4.77e-02, 77 K 3.20e-04
full-absorption responsivity: 1.250 A/W
responsivity, 300 K: 5.824e-02 A/W
responsivity, 77 K: 3.997e-04 A/W
response ratio 300 K/77 K, 1 um: 145.7
response ratio 300 K/77 K, 1 cm path: 1.043
only direct gap moved: alpha 18.44 cm^-1
both gaps moved, phonons at 300 K: 8.35 cm^-1
direct gap held, tail cut to 4 meV: 284.4 cm^-1
scan: w = 4, 7, 10 meV; D = 2, 4, 6 in 1e8 eV/cm
alpha ratio over scan: 39.6 to 603.4
300 K direct alpha if gap 5 meV higher: 233.5 cm^-1
77 K flat-denominator indirect bound: 21.0 cm^-1
300 K near-resonant second order: 200.3 cm^-1 (not added)
exciton factor, direct 300 K: 5.71
exciton factor, indirect 77 K, flat denominator: 5.34
alpha ratio with exciton factors (too low): 159.5
field-only direct alpha, 15 kV/cm, 300 K: 330.5 cm^-1
field-only direct alpha, 15 kV/cm, 77 K: 5.9e-06 cm^-1
field-only direct alpha, 100 kV/cm, 77 K: 18.2 cm^-1
drift speed 6.0e+06 cm/s; lifetime 1.0 ns
transit time: 16.7 ps
done: every assertion held
```
